# Why a continuum crystal has no flat band: Thomas's argument

## Result and conventions

Take one electron in a real potential $V$ with the periods of a lattice in $d$ dimensions. Write $t=\hbar^2/2m$. A Bloch state $\psi=e^{i\mathbf k\cdot\mathbf r}u$ has a cell-periodic part $u$ that is acted on by

$$H(\mathbf k)=t(-i\nabla+\mathbf k)^2+V .$$

**Result.** Let $V$ be bounded. For each real energy $E$, the real $\mathbf k$ at which $E$ is an eigenvalue of $H(\mathbf k)$ form a set of measure zero. On every line parallel to a primitive lattice vector $\mathbf a_1$ these $\mathbf k$ are isolated points. No band is therefore flat, even over a part of the zone that has positive measure.

In three dimensions, it is enough that $V^2$ be integrable over the cell. This admits Coulomb singularities, since $\int r^{-2}\,r^2dr$ converges at a nucleus.

The crystal operator also has no normalizable eigenstate in infinite space. The Bloch components of such a state would satisfy $H(\mathbf k)u=Eu$ with $u\neq0$ on a set of positive measure.

Both derivations move along one line in $\mathbf k$ space. Let $a=|\mathbf a_1|$, $\mathbf e=\mathbf a_1/a$, and

$$\mathbf k=\mathbf k_\perp+z\,\mathbf e,\qquad \mathbf k_\perp\cdot\mathbf e=0,\qquad z=x+iy,$$

with $\mathbf k_\perp$ real. For complex $z$, squares are continued without complex conjugation. On the plane wave $e^{i\mathbf G\cdot\mathbf r}$, the kinetic operator $H_0(\mathbf k)$ is multiplication by $t(\mathbf G+\mathbf k)^2$, where

$$(\mathbf G+\mathbf k)^2=|\mathbf G+\mathbf k_\perp+x\mathbf e|^2-y^2+2iy(\mathbf G\cdot\mathbf e+x). \tag{1}$$

The set of real $\mathbf k$ with eigenvalue $E$ is closed, because the bands are continuous, and so it is measurable. If every line parallel to $\mathbf e$ meets it only in isolated points, each line meets it in zero length, and Fubini's theorem gives it measure zero. Suppose, then, that on some such line the corresponding real $z$ had an accumulation point. Each derivation must exclude this in two moves: find one complex $z$ where $H-E$ is invertible, then carry that fact back to the real axis.

## First derivation: a norm bound and a finite determinant

**Invertibility.** A reciprocal vector satisfies $\mathbf G\cdot\mathbf a_1=2\pi n$, with $n$ an integer. Choose $x=\pi/a$. Then $\mathbf G\cdot\mathbf e+x=(2n+1)\pi/a$, whose modulus is at least $\pi/a$. The modulus of a complex number is no smaller than that of its imaginary part, so (1) gives, for every $\mathbf G$ and every real $E$,

$$|t(\mathbf G+\mathbf k)^2-E|\ge \frac{2\pi t|y|}{a}. \tag{2}$$

A shift of $x$ away from the multiples of $2\pi/a$ is essential, and the half period gives the largest bound. At $x=0$ the plane $\mathbf G\cdot\mathbf e=0$ has no imaginary part, and the real part can pass close to $E$.

Let $\bar V$ be the midpoint between the extremes of $V$, and $W=(V_{\max}-V_{\min})/2$. Then $|V-\bar V|\le W$. With $E'=E-\bar V$,

$$H-E=\left[1+(V-\bar V)(H_0-E')^{-1}\right](H_0-E').$$

By (2), the second term in the bracket has norm at most $Wa/(2\pi t|y|)$. The Neumann series for the inverse of the bracket converges when this is below one:

$$|y|>y^*=\frac{Wa}{2\pi t}. \tag{3}$$

The energy has dropped out, because a real $E$ cannot cancel an imaginary part. In this regime the kinetic operator dominates the potential on every periodic function, low plane waves included.

The same reasoning restricts all complex solutions. If $(H-E)u=0$, then $\|(H_0-E')u\|=\|(V-\bar V)u\|\le W\|u\|$. For general $x$, the imaginary part in (1) therefore gives

$$2t|y|\,\mathrm{dist}\!\left(x,\tfrac{2\pi}{a}\mathbb Z\right)\le W. \tag{4}$$

For constant $V$ the right side vanishes, so a solution is either real or has $x$ in $(2\pi/a)\mathbb Z$. The free equation $(\mathbf G\cdot\mathbf e+z)^2=E'/t-|\mathbf G_\perp+\mathbf k_\perp|^2$ says the same: its square root is real or imaginary.

**Return to real $\mathbf k$.** Take a disc $|z|<R$ containing both the supposed accumulation point and a point $\pi/a+iy$ with $y>y^*$. Put finitely many plane waves in a set $P$ and the others in $Q$. Let $g=|\mathbf G+\mathbf k_\perp|$. For $g>R$, equation (1) gives

$$\mathrm{Re}(\mathbf G+\mathbf k)^2\ge(g-|x|)^2-y^2\ge g^2-2gR-R^2,$$

where the last step uses $|x|,|y|<R$. This grows without limit with $g$. If $P$ is large enough, then for all $u$ in $Q$

$$\mathrm{Re}\langle u,(H-E)u\rangle\ge c\|u\|^2,\qquad c>0 .$$

The adjoint has the same real part and obeys the same bound. Hence $L_{QQ}=(H-E)_{QQ}$ has no null vector, has closed and dense range, and is invertible throughout the disc. Its inverse is analytic in $z$.

Split $(H-E)u=0$ into its two blocks. The $Q$ equation gives $u_Q=-L_{QQ}^{-1}V_{QP}u_P$. Inserting this into the $P$ equation gives $S(z)u_P=0$, with

$$S(z)=(H-E)_{PP}-V_{PQ}L_{QQ}^{-1}V_{QP}. \tag{5}$$

If $u_P=0$ then $u_Q=0$, so a null vector of $H-E$ exists exactly when $\det S(z)=0$. This is an analytic function of one variable. Accumulating zeros inside the disc would make it vanish throughout the disc, but by (3) it is nonzero at $\pi/a+iy$. The contradiction proves the result for bounded $V$ in any dimension.

## Second derivation: a lattice sum and $k$ as an eigenvalue

Let $d=3$ and let $V$ be square-integrable over the cell, of volume $\Omega$. Its supremum may be infinite, so (3) is unavailable.

**Invertibility.** Let $r_{\mathbf G}=[t(\mathbf G+\mathbf k)^2-E]^{-1}$ and $R_0=(H_0-E)^{-1}$. In plane waves, $VR_0$ has the elements $V_{\mathbf G-\mathbf G'}r_{\mathbf G'}$. The sum of their squared moduli is the squared Hilbert–Schmidt norm, which bounds the squared operator norm. Summing over $\mathbf G$ first gives

$$\|VR_0\|_{HS}^2=\left(\frac1\Omega\int_\Omega V^2\,d^3r\right)\sum_{\mathbf G}|r_{\mathbf G}|^2. \tag{6}$$

Keep $x=\pi/a$ and $y>0$. Let $p_1$ be the component of $\mathbf G+\mathbf k_\perp+x\mathbf e$ along $\mathbf e$, and $q$ the length of its transverse part. Then

$$(\mathbf G+\mathbf k)^2=q^2+(p_1+iy)^2=(q-y+ip_1)(q+y-ip_1). \tag{7}$$

For $y\ge a|E|/(\pi t)$, bound (2) at zero energy shows that $|E|$ is at most half of $t|(\mathbf G+\mathbf k)^2|$. Thus

$$\sum_{\mathbf G}|r_{\mathbf G}|^2\le\frac4{t^2}\Sigma(y),\qquad \Sigma(y)=\sum_{\mathbf G}\frac1{|(\mathbf G+\mathbf k)^2|^2}.$$

The points lie on planes $p_1=c$, with $c=(2n+1)\pi/a$. In each plane they form a shifted two-dimensional lattice with cell area $4\pi^2a/\Omega$. If $\delta$ is the largest distance from a point to the edge of its cell, moving within the cell changes $q$ by at most $\delta$. Each factor in (7) has modulus at least $\pi/a$, so it grows by at most the ratio $1+a\delta/\pi$. Replacing each summand by its cell average then costs at most the fixed factor $M=(1+a\delta/\pi)^4$:

$$\Sigma(y)\le M\sum_cF_c,\qquad F_c=\frac{\Omega}{4\pi^2a}\int\frac{d^2q}{(q^2+c^2-y^2)^2+4c^2y^2}.$$

With $s=q^2$ and $d^2q\to\pi\,ds$, the integral is elementary:

$$\int_0^\infty\!\frac{ds}{(s+c^2-y^2)^2+4c^2y^2}=\frac{1}{2|c|y}\left[\frac\pi2-\arctan\frac{c^2-y^2}{2|c|y}\right].$$

Set $\theta=\arctan(y/|c|)$. The last fraction is $\cot2\theta$, so the bracket equals $2\theta$. Hence

$$F_c=\frac{\Omega}{4\pi a}\,\frac{\arctan(y/|c|)}{|c|\,y}. \tag{8}$$

For $|c|\le y$ use $\arctan\le\pi/2$. The sum of $1/|c|$ over these planes grows as $\ln(ya)$. For $|c|>y$ use $\arctan(y/|c|)\le y/|c|$; the sum of $y/c^2$ stays bounded. With the prefactor $1/y$,

$$\Sigma(y)=O\!\left(\frac{\ln(ya)}{y}\right)\to0 .$$

At sufficiently large $y$, the norm of $VR_0$ is below one and $H-E=(1+VR_0)(H_0-E)$ is invertible.

For a simple cubic lattice with transverse offset $\mathbf k_\perp a=(0.7,1.1)$ (other offsets change the sums by a few percent), the sum over 40 planes is $0.00607a^4$ at $ya=20$ and $0.00204a^4$ at $ya=80$. The integrals (8) over the same planes give $0.00601a^4$ and $0.00205a^4$. A fourfold increase in $y$ reduces this 40-plane sum by a factor of 3.0. The factor is below 4 because more planes then satisfy $|c|\le y$, which is the origin of the logarithm. The omitted planes add about $0.0002a^4$ at both values of $y$; with all planes, the integrals (8) give $0.00621a^4$ and $0.00224a^4$, a factor of 2.8.

**Return to real $\mathbf k$.** Fix $E$ and treat $z$ as the unknown. Let $z_0=\pi/a+iy$ be a point of invertibility, $A_0=H(z_0)-E$ and $z=z_0+\zeta$. Expanding the square gives

$$H(z)-E=A_0+\zeta B+t\zeta^2,\qquad B=2t(-i\mathbf e\cdot\nabla+z_0).$$

For a solution $u$, put $\phi=A_0u$. Then

$$\phi+\zeta K_1\phi+\zeta^2K_2\phi=0,\qquad K_1=BA_0^{-1},\quad K_2=tA_0^{-1}. \tag{9}$$

Both operators are compact. Indeed $A_0^{-1}=R_0(1+VR_0)^{-1}$, and $R_0$ and $BR_0$ are diagonal in plane waves with entries that tend to zero, as $|\mathbf G|^{-2}$ and at most as $|\mathbf G|^{-1}$.

Let $\mu=1/\zeta$ and $\chi=\zeta K_2\phi$. Dividing (9) by $\zeta$ gives $\mu\phi=-K_1\phi-\chi$, while the definition of $\chi$ gives $\mu\chi=K_2\phi$. Therefore $\mu$ is an eigenvalue of

$$\mathcal K=\begin{pmatrix}-K_1&-1\\K_2&0\end{pmatrix},\qquad
\mathcal K^2=\begin{pmatrix}K_1^2-K_2&K_1\\-K_2K_1&-K_2\end{pmatrix}.$$

$\mathcal K$ contains an identity block and is not compact, but every block of $\mathcal K^2$ is compact. The eigenvalues $\mu^2$ of $\mathcal K^2$ can accumulate only at zero. If distinct real solutions $z_n$ accumulated at a real $z_\infty$, then $\mu_n^2$ would accumulate at $(z_\infty-z_0)^{-2}$. This is finite and nonzero because $z_0$ is not real. The contradiction proves the result again.

## What each derivation assumes

The first derivation needs a finite range of $V$ and works in every dimension. It gives an explicit threshold (3) and the restriction (4). The second, as written, is three-dimensional and needs only a finite mean square of $V$. Its threshold depends on $E$ and on the constant $M$.

The returns to real $\mathbf k$ differ as well. The first uses the zeros of a finite analytic determinant. The second uses the discreteness of a compact operator's nonzero spectrum, and treats the complex band structure at fixed energy as an eigenvalue problem. For bounded $V$, this second return can also follow the first invertibility bound, in any dimension.

Both rest on a scalar, second-order kinetic operator and a periodic, local $V$. Two changes show what this excludes:

- In a uniform magnetic field the vector potential grows with position and is not periodic. In Landau gauge the momentum $k$ enters only through the centre of an oscillator. With no other potential, a shift of the coordinate removes it, and the levels are flat.
- A two-dimensional Dirac operator has the symbol $\boldsymbol\sigma\cdot(\mathbf G+\mathbf k)$. Its singular values are $[p_1^2+(y\mp p_2)^2]^{1/2}$, with $p_2$ the signed transverse component. On a square lattice some $p_2$ lies within $\pi/a$ of $y$, so the minimum stays between $\pi/a$ and $\sqrt2\pi/a$. For a transverse wave vector $0.8/a$ it is $3.16/a$ at $ya=20$ and $3.15/a$ at $ya=200$. Without growth, the bound covers only potentials below a fixed strength, so the argument cannot exclude flat bands in general.

## How tight-binding matrices escape

With finitely many orbitals and finite-range hopping, $H(\mathbf k)$ contains finitely many powers of $e^{i\mathbf k\cdot\mathbf a_j}$. So does $\det(H-E)$, and all its coefficients may cancel. The Lieb lattice has sites $A$ at $(0,0)$, $B$ at $(a/2,0)$ and $C$ at $(0,a/2)$. With $u=e^{ik_xa}$ and $v=e^{ik_ya}$,

$$H=\begin{pmatrix}\varepsilon_A&\tau(1+u^{-1})&\tau(1+v^{-1})\\ \tau(1+u)&\varepsilon_B&h(1+u)(1+v^{-1})\\ \tau(1+v)&h(1+u^{-1})(1+v)&\varepsilon_B\end{pmatrix}. \tag{10}$$

For $h=0$, the vector $(0,\,1+v^{-1},\,-1-u^{-1})$ has eigenvalue $\varepsilon_B$ at every complex $\mathbf k$: its two contributions to the $A$ row cancel. In real space it occupies two $B$ and two $C$ sites around one empty square, with opposite signs on the two kinds.

The same continuation to complex $k_x$ does produce growth here. At $k_x=\pi/a+iy$, $u^{-1}=-e^{ya}$. But the growing part of (10) at $h=0$ is a single element, which carries $B$ amplitude to $A$, and the $C$ contribution can cancel it. In the continuum, by contrast, (2) makes the kinetic operator large on every vector. A growing term whose coefficient matrix is not invertible permits a flat band; the identical vanishing of the determinant produces it.

To see what $h$ does, let $\alpha=\varepsilon_A-E$, $\beta=\varepsilon_B-E$, $s_u=(1+u)(1+u^{-1})$, and likewise $s_v$. Expanding the determinant gives

$$\det(H-E)=\alpha\beta^2-\beta\tau^2(s_u+s_v)+h(2\tau^2-\alpha h)s_us_v. \tag{11}$$

Suppose this vanishes for all $u,v$, with $\tau\ne0$. At $u=-1$, $s_u=0$ and $\alpha\beta^2-\beta\tau^2s_v=0$ for all $v$, which forces $\beta=0$. The remaining term requires $h=0$ or $\varepsilon_A-\varepsilon_B=2\tau^2/h$. The $B$–$C$ hopping thus removes the flat band except at a tuned site energy.

Finiteness alone is not the cause. A matrix truncated to $N$ plane waves has $\det(H-E)=t^Nz^{2N}+\dots$, which cannot vanish identically. It has $2N$ complex solutions and no flat band.

## A patterned electron gas

Consider Gaussian wells on the Lieb sites of a two-dimensional electron gas, with the rough GaAs mass $0.067m_e$. The lattice constant is 100 nm, the Gaussian width 12 nm and the well depth 20 meV. These give $t=569$ meV nm² and $W=10.0$ meV, so

$$y^*=\frac{10.0\times100}{2\pi\times569}=0.280\ \mathrm{nm^{-1}}.$$

At $k_x=\pi/a+1.25iy^*$, $k_ya=0.8$ and $E=-9.549$ meV, the smallest singular value of $H-E$ is 12.3 meV. The Neumann bound is $1.25W-W=2.5$ meV. At $0.5y^*$, where the bound gives nothing, the value is already 3.3 meV: (3) is sufficient, not necessary.

At the same $E$ and $k_y$, the 289-wave matrix has 578 complex solutions. The real ones in one period are $k_xa=\pm0.9$, so this energy is met at isolated points. The largest left side of (4) is $0.20W$, but it comes from solutions with $|x|>\pi/a$, where the finite basis breaks the periodicity in $x$. The solutions with $|x|\le\pi/a$ give less than $10^{-4}W$: they are real or have $x=0$ to this accuracy. In the disc $|z|a<3.5$, with 49 waves in $P$, the phase of $\det S$ winds twice, matching the two solutions there. This disc illustrates (5); it does not reach $y^*a=28$.

The middle band is 0.043 meV wide. A projection onto the three lowest bands, separated from the fourth by 5.9 meV on the sampled mesh, gives $\tau=-0.1255$ meV and $h=-0.0053$ meV. Keeping hoppings within $0.51a$ makes the middle band flat. Adding the $B$–$C$ hoppings gives a width of 0.021 meV. This is $4|h|$: by (10), $(0,1,-1)$ has energy $\varepsilon_B-4h$ at $\mathbf k=0$, while (11) gives $\varepsilon_B$ at $u=-1$. Hoppings up to distance $a$ restore 0.043 meV. The tuned exception would need $\varepsilon_A-\varepsilon_B=2\tau^2/h\approx-6.0$ meV; the projected difference is $-0.085$ meV. The flatness belongs to the truncation, not to the crystal.

With mass, lattice and Gaussian width held fixed, raising the depth from 16 to 28 meV narrows the band from 0.087 to 0.012 meV. The theorem forbids zero width but sets no minimum.

In a real device the assumption that fails most severely is that of independent electrons. A harmonic estimate of the orbital, with a rough dielectric constant of 13 and no gate screening, gives an on-site repulsion of 14.6 meV, about 340 times the bandwidth. This is an overestimate, because the orbital in a Gaussian well is wider than the harmonic one and a real layer has thickness, but the repulsion still exceeds the bandwidth by a factor of more than two hundred. Deepening the wells by 1% shifts the level by 0.14 meV, three times the bandwidth, so well-to-well variations of that size would also obscure the band. At 0.1 K, $k_BT=0.009$ meV is smaller than the width. A 10 nm hard-wall layer has a subband spacing of 168 meV, which keeps the motion two-dimensional. Nonparabolicity is a smaller correction than the repulsion, but not a negligible one. A harmonic estimate puts the in-plane kinetic energy at only 0.4% of a rough 1.5 eV gap, while confinement in the layer adds $\pi^2t/(10\ \mathrm{nm})^2=56$ meV, about 4% of the gap. In a two-band model, where $E(1+E/E_g)=tk^2$ with $E_g$ the gap, the in-plane mass grows by about twice this ratio, or 7%. A mass 7% heavier would narrow the band by about a quarter. Spin-orbit coupling is also omitted, and the scalar theorem as proved here does not cover it: a linear Dresselhaus term for this layer, with a rough coefficient of 11 to 27 eV Å³, splits the middle band by up to 0.004 to 0.011 meV, a tenth to a quarter of its width. The wells are model choices, sharper than a distant gate would readily impose. The 0.043 meV is a one-electron model width, not a prediction of a measured linewidth. The remaining values are in the numerical output.

## Calculated quantities

```
mass (rough GaAs) 0.067 m_e; a = 100 nm
well depth 20 meV; Gaussian width s = 12 nm
t = hbar^2/2m = 568.65 meV nm^2; t/a^2 = 0.05687 meV
V min, max = -20.0136, -0.0136 meV; W = 10.0000 meV
y* = 0.2799 1/nm; y* a = 27.988
oblique 3D lattice, minimum/bound, shifted: 1.00002
same ratio without half-period shift: 0.09140
chosen k a = (0.9, 0.8); E = -9.54945 meV
plane waves 289; basis error of levels 9.3e-08 meV
depth 16 meV: middle-band width 0.08705 meV
depth 20 meV: middle-band width 0.04314 meV
depth 24 meV: middle-band width 0.02202 meV
depth 28 meV: middle-band width 0.01156 meV
y/y* = 0.00: smallest singular value 0.0357 meV
y/y* = 0.50: smallest singular value 3.2536 meV
y/y* = 1.25: smallest singular value 12.3335 meV
Neumann lower bound at y/y* = 1.25: 2.5000 meV
complex solutions z: 578; real in one period: 2
real z a: -0.90000 0.90000
largest 2t|y|dist/W among solutions: 0.20126
disc radius R a = 3.5000; P block size 49
lower bound on Q block: 12.822 meV
zeros in disc: winding 2.000000, direct count 2
3D sum, y a = 20: 0.006067; integrals 0.006009 (a^4)
3D sum, y a = 80: 0.002035; integrals 0.002048 (a^4)
Dirac minimum at y a = 20, 200: 3.1611, 3.1525 (1/a)
gap between bands 3 and 4: 5.9128 meV
site energies A, B: -9.65929, -9.57400 meV
hoppings A-B, B-C: -0.12552, -0.00529 meV
hoppings within 0.51 a: middle-band width 0.00000 meV
hoppings within 0.72 a: middle-band width 0.02116 meV
hoppings within 1.01 a: middle-band width 0.04300 meV
hoppings within 2.10 a: middle-band width 0.04314 meV
all hoppings: middle-band width 0.04314 meV
orbital length (harmonic estimate) 9.51 nm
on-site repulsion, eps_r = 13 (rough): 14.59 meV
level shift for 1 % deeper wells: 0.1376 meV
kT at 0.1 K: 0.00862 meV
kinetic energy/gap (1.5 eV, rough): 0.00419
subband spacing, 10 nm hard-wall layer: 168.4 meV
```
